# Appendix: The topological rule of azeotropy for ternary mixtures

**Conventions.** Components are numbered 1, 2, 3. Mole fractions are $x_i$ in the liquid and $y_i$ in the vapour. The temperature $T$ is fixed and the pressure $P$ follows from equilibrium. The vapour is an ideal gas mixture, the liquid is a single phase, and the pressure dependence of its chemical potentials is neglected. With the vapour pressures $p_i$ of the pure liquids and the activity coefficients $\gamma_i$ (equal to 1 for the pure liquid),

$$y_iP=x_i\gamma_ip_i,\qquad K_i\equiv\frac{y_i}{x_i}=\frac{\gamma_ip_i}{P},\qquad P=\sum_j x_j\gamma_jp_j .$$

The $\gamma_i$ are taken as smooth and positive on the closed composition triangle. For an absent component, $K_i$ is defined by $\gamma_ip_i/P$.

A rest point is a composition with $y=x$. It is a *node* if its two eigenvalues are real, nonzero and of equal sign, and a *saddle* if they are real and of opposite sign. $N_k$ and $S_k$ count the nodes and saddles in which exactly $k$ components are present. All rest points are assumed nondegenerate, meaning that no eigenvalue vanishes.

## Problem 1. The field and its boundary rest points

A liquid evaporates slowly and its equilibrium vapour is removed. Derive the equation for its composition, and find the eigenvalues at the pure components and at the binary azeotropes.

**Solution.** Let $n$ be the amount of liquid. The balance of component $i$ is $d(nx_i)=y_i\,dn$, so $n\,dx_i=(y_i-x_i)\,dn$. With $d\tau=-dn/n$, which is positive during evaporation,

$$\frac{dx_i}{d\tau}=v_i=x_i-y_i=x_i(1-K_i).$$

The solutions are the residue curves. The factor $x_i$ keeps an absent component absent, so each edge of the triangle is made of residue curves. A rest point needs $K_i=1$ for every component present. The rest points are therefore the three pure components, the binary azeotropes and the ternary azeotropes.

If component $i$ is absent at a rest point, differentiating $x_i(1-K_i)$ there leaves

$$\frac{\partial v_i}{\partial x_i}=1-K_i,$$

while the derivatives of $v_i$ with respect to the other independent fractions vanish.

- *Pure component 3*, with coordinates $(x_1,x_2)$: the Jacobian is diagonal, with eigenvalues $1-K_1$ and $1-K_2$.
- *Azeotrope on the edge 1–2*, with coordinates $(x_1,x_3)$: the Jacobian is triangular. Its eigenvalues are $a=dv_1/dx_1$, taken along the edge, and $1-K_3$.

Other vertices and edges follow by renumbering. All these eigenvalues are real, so each nondegenerate boundary rest point is a node or a saddle. The field $y-x$ has the opposite eigenvalues, and hence the same nodes and saddles.

## Problem 2. Ternary azeotropes are nodes or saddles

Show that the eigenvalues at a ternary azeotrope are real, so that spirals and centres cannot occur.

**Solution.** Let $g(x_1,x_2)=\sum_i x_i\mu_i/(RT)$ be the reduced molar Gibbs energy of the liquid, with $x_3=1-x_1-x_2$. The Gibbs–Duhem equation gives $\partial g/\partial x_i=(\mu_i-\mu_3)/(RT)$ for $i=1,2$. Equilibrium with the ideal vapour gives $\mu_i/(RT)=\text{const}_i+\ln(y_iP)$. The pressure cancels in the difference:

$$\frac{\partial g}{\partial x_i}=\text{const}+\ln\frac{y_i}{y_3}.$$

Differentiate once more. With the symmetric matrix $H_{ij}=\partial^2g/\partial x_i\partial x_j$ and the two-component vectors $dx$ and $dy$,

$$H\,dx=M\,dy,\qquad M_{ij}=\frac{\delta_{ij}}{y_i}+\frac1{y_3}.$$

The matrix $M$ is positive definite, so the Jacobian of $x-y$ is $J=1-M^{-1}H$. Now

$$M^{1/2}\left(M^{-1}H\right)M^{-1/2}=M^{-1/2}HM^{-1/2}$$

is symmetric. Hence $M^{-1}H$ has real eigenvalues, and so has $J$. A nondegenerate ternary azeotrope is therefore a node if $\det J>0$ and a saddle if $\det J<0$.

## Problem 3. From the triangle to a sphere

The triangle has edges and corners, whereas the Poincaré–Hopf theorem is simplest on a closed surface. Use $x_i=u_i^2$ to carry the field to the unit sphere, and determine how many copies of each rest point appear and with which index.

**Solution.** Since $\sum_i x_i=1$, the points $u$ satisfy $\sum_i u_i^2=1$. Define on the sphere

$$\frac{du_i}{d\tau}=\frac{u_i}{2}(1-K_i),$$

with $K_i$ evaluated at $x_j=u_j^2$. This field is smooth and reproduces $dx_i/d\tau=x_i(1-K_i)$. It is tangent to the sphere because

$$\sum_i u_i\frac{du_i}{d\tau}=\frac12\sum_i(x_i-y_i)=0.$$

Its zeros are the points lying over the rest points of the triangle. Each present component allows two signs of $u_i$, so a rest point with $k$ components has $2^k$ copies: 8 for a ternary azeotrope, 4 for a binary azeotrope and 2 for a pure component.

The index of an isolated zero is the number of turns the field makes on one counterclockwise circuit around it. For a nondegenerate zero it is the sign of the Jacobian determinant.

- *Ternary azeotrope.* The map $u\to x$ is locally a smooth change of coordinates, so the eigenvalues are unchanged.
- *Binary azeotrope on the edge 1–2.* Along the edge the eigenvalue $a$ is unchanged. Across it, $u_3$ has the rate $(1-K_3)/2$. The other components of the field depend on $u_3$ through $u_3^2$, so there is no linear coupling to $u_3$.
- *Pure component 3.* The eigenvalues are $(1-K_1)/2$ and $(1-K_2)/2$.

No eigenvalue changes its sign. Every copy of a node has index $+1$, and every copy of a saddle has index $-1$.

## Problem 4. The rule

Derive the relation between the numbers of nodes and saddles.

**Solution.** Nondegenerate rest points are isolated, so there are finitely many on the closed triangle. By the Poincaré–Hopf theorem, the indices of a smooth tangent field with isolated zeros on a sphere add up to 2:

$$8(N_3-S_3)+4(N_2-S_2)+2(N_1-S_1)=2.$$

The triangle has three vertices, each a node or a saddle, so $S_1=3-N_1$. Then $2(N_1-S_1)=4N_1-6$. Moving the 6 to the right and dividing by 4 gives

$$\boxed{\,2(N_3-S_3)+(N_2-S_2)+N_1=2\,}$$

Pure-component saddles are absent from the formula because $S_1$ has been eliminated, although their index on the sphere is $-1$.

Two consequences follow. First, the boundary fixes the difference

$$N_3-S_3=\frac{2-N_1-(N_2-S_2)}{2}.$$

Second, this difference is an integer, so $N_1+N_2+S_2$ is even.

## Problem 5. A solution model

For the excess Gibbs energy

$$\frac{g^E}{RT}=A_{12}x_1x_2+A_{13}x_1x_3+A_{23}x_2x_3,\qquad A_{ij}=A_{ji},\quad A_{ii}=0,$$

find $K_i$, the binary azeotropes and a sufficient condition for a single liquid phase.

**Solution.** Differentiating the total excess Gibbs energy with respect to the amount of component $i$ gives

$$\ln\gamma_i=L_i-\frac{g^E}{RT},\qquad L_i=\sum_jA_{ij}x_j.$$

The common term cancels in

$$K_i=\frac{p_ie^{L_i}}{\sum_jx_jp_je^{L_j}}.$$

At pure component $j$ this becomes $K_i=(p_i/p_j)e^{A_{ij}}$.

On the edge $i$–$j$ an azeotrope requires $K_i=K_j$, that is $\ln(p_i/p_j)+A_{ij}(x_j-x_i)=0$. For $A_{ij}\neq0$,

$$x_i=\frac12\left[1+\frac{\ln(p_i/p_j)}{A_{ij}}\right],$$

which lies inside the edge if and only if $|\ln(p_i/p_j)|<|A_{ij}|$. To obtain its eigenvalue along the edge, differentiate $\ln(y_i/y_j)=\ln(x_i/x_j)+\ln(p_i/p_j)+A_{ij}(x_j-x_i)$:

$$\frac{dy_i}{y_iy_j}=\left(\frac1{x_ix_j}-2A_{ij}\right)dx_i.$$

At $y=x$ this gives $a=1-dy_i/dx_i=2A_{ij}x_ix_j$.

For stability, take a composition direction $d$ with $\sum_id_i=0$. The second derivative of $g$ along it is

$$\sum_i\frac{d_i^2}{x_i}+2\sum_{i<j}A_{ij}d_id_j.$$

Scale $d$ so that $\sum_i|d_i|=2$. By the Cauchy–Schwarz inequality the first sum is at least 4. The magnitudes $|d_i|$ are then $1$, $b$ and $1-b$ in some order, with $0\le b\le1$, so $\sum_{i<j}|d_id_j|=1+b(1-b)\le5/4$. The second derivative is therefore at least $4-\tfrac52\max|A_{ij}|$. If $\max|A_{ij}|<8/5$, then $g$ is strictly convex and the liquid does not split.

## Problem 6. A ternary azeotrope demanded by the boundary

Let the three vapour pressures be equal and let $A_{12}=A_{13}=A_{23}=A$ with $0<A<8/5$. Use the boundary to predict $N_3-S_3$, then check the prediction directly.

**Solution.** At each vertex both absent components have $K=e^A>1$. Both eigenvalues are negative, so $N_1=3$.

Each edge has an azeotrope at its midpoint, with $a=A/2>0$. There $L=A/2$ for the two present components and $L=A$ for the absent one. The absent component has $K=e^{A/2}>1$ and a negative eigenvalue. Hence $S_2=3$ and $N_2=0$.

The rule gives $2(N_3-S_3)-3+3=2$, so $N_3-S_3=1$. At least one ternary node must exist.

Directly, $L_i=A(1-x_i)$, and a ternary azeotrope requires $L_1=L_2=L_3$. The single solution is $x_i=1/3$. Near it,

$$d\ln\frac{y_i}{y_j}=(3-A)(dx_i-dx_j),$$

so $dy=(1-A/3)\,dx$. Both eigenvalues of $x-y$ equal $A/3>0$. The point is a node, as predicted.

## Problem 7. Ethanol–water–ethylene glycol

Represent ethanol (1), water (2) and ethylene glycol (3) by the model of Problem 5. All its parameters are assumed: $p_1=$ 100 kPa, $p_2=$ 45 kPa, $p_3=$ 1 kPa, $A_{12}=$ 1.2, $A_{13}=$ 0.4 and $A_{23}=$ −0.4. Classify the boundary rest points, apply the rule, and determine where the residue curves begin and end. The results are those of this model.

**Solution.** The largest $|A_{ij}|$ is below $8/5$, so the model liquid is a single phase.

*Vertices.* The formula $K_i=(p_i/p_j)e^{A_{ij}}$ gives:

| Pure component | $K$ of the absent components | Signs of $1-K$ | Type |
|---|---|---|---|
| ethanol | water 1.49, glycol 0.0149 | $-,+$ | saddle |
| water | ethanol 7.38, glycol 0.0149 | $-,+$ | saddle |
| glycol | ethanol 149, water 30.2 | $-,-$ | node |

Thus $N_1=1$ and $S_1=2$.

*Edges.* On the ethanol–water edge, $\ln(p_1/p_2)=$ 0.799 is smaller than $A_{12}$, so there is an azeotrope at $x_1=$ 0.833. Its eigenvalue along the edge is $a=$ 0.334. Glycol has $K_3=$ 0.0107 there, so the eigenvalue across the edge is also positive. The azeotrope is a node from which residue curves depart.

On the other two edges, $\ln(p_1/p_3)=$ 4.61 and $\ln(p_2/p_3)=$ 3.81 exceed $|A_{13}|$ and $|A_{23}|$. These edges have no azeotrope. Thus $N_2=1$ and $S_2=0$.

*The rule.* Inserting the counts,

$$2(N_3-S_3)+1+1=2\quad\Longrightarrow\quad N_3=S_3.$$

A single nondegenerate ternary azeotrope is impossible with this boundary. The rule still permits pairs of one node and one saddle, so a further step is needed to decide whether there are any.

*No pairs.* A ternary azeotrope requires $K_1=K_3$. In the model,

$$\ln\frac{K_1}{K_3}=\ln\frac{p_1}{p_3}+(A_{12}-A_{23})x_2+A_{13}(x_3-x_1).$$

This is linear in composition, so its minimum over the triangle lies at a vertex. The minimum is at pure ethanol and equals 4.21, which is positive. Hence $K_1>K_3$ everywhere and $N_3=S_3=0$. Similarly,

$$\ln\frac{K_2}{K_3}=\ln\frac{p_2}{p_3}+(A_{12}-A_{13})x_1+A_{23}(x_3-x_2)$$

has its minimum, 3.41, at pure glycol, so $K_2>K_3$ everywhere.

*Ends of the residue curves.* Inside the triangle,

$$\frac{d}{d\tau}\ln\frac{x_i}{x_3}=K_3-K_i<0,\qquad i=1,2.$$

On the closed triangle these continuous rates stay below a negative constant. As $\tau\to\infty$, both $x_1/x_3$ and $x_2/x_3$ tend to zero, so every interior curve ends at pure glycol.

As $\tau\to-\infty$, $x_3$ tends to zero and the curve approaches the ethanol–water edge. Between the vertices of this edge, every point traced backwards leads to the azeotrope. An interior curve cannot start at pure ethanol or pure water, since the curves leaving these saddles lie on the edges towards glycol. Every interior residue curve therefore starts at the ethanol–water azeotrope and ends at pure ethylene glycol. The interior forms one distillation region, with no boundary running through it.